# Loop, Bubble and Tadpole Phonon Shifts and Thermal Internal Relaxation: verification in Python

```python
"""Lowest-order anharmonic frequency shifts: loop, bubble and tadpole.

Result under test, in mass-weighted normal coordinates Q_a:
  shift of mode l = Pi_ll / (2 omega_l),  Pi = loop + tadpole + bubble,
  loop    =  1/2 sum_a Phi4_llaa S_a,     S_a = hbar (2 n_a + 1)/(2 omega_a)
  tadpole =  sum_c Phi3_llc Qmean_c,
             Qmean_c = -sum_a Phi3_caa S_a / (2 omega_c^2)
  bubble  = -1/2 sum_ab Phi3_lab^2 B_ab(frequency)
All are of order hbar at fixed hbar*omega/kT, and the tadpole equals the
change of the harmonic frequency when internal coordinates relax thermally.

Anharmonic energy: sum over bonds i of cubic_i b_i^3/6 + quartic_i b_i^4/24,
with stretch b_i = sum_a bond[i, a] Q_a.
Chain units: eV, angstrom, atomic mass unit, and the time unit they imply.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def bose(omega, hbar, kT):
    if kT == 0:
        return np.zeros_like(omega)
    return 1.0 / np.expm1(hbar * omega / kT)


def mean_displacement(omega, bond, cubic, hbar, kT):
    """Thermal mean of each Q and variance of each bond stretch."""
    spread = hbar * (2 * bose(omega, hbar, kT) + 1) / (2 * omega)
    variance = bond**2 @ spread
    return -0.5 * bond.T @ (cubic * variance) / omega**2, variance


def pi_parts(omega, bond, cubic, quartic, hbar, kT, freq_sq, picked):
    """Loop, tadpole and bubble matrices for the picked modes."""
    n = bose(omega, hbar, kT)
    q_mean, variance = mean_displacement(omega, bond, cubic, hbar, kT)
    sel = bond[:, picked]
    loop = 0.5 * sel.T @ ((quartic * variance)[:, None] * sel)
    tadpole = sel.T @ ((cubic * (bond @ q_mean))[:, None] * sel)
    wa, wb = omega[:, None], omega[None, :]
    na, nb = n[:, None], n[None, :]
    s, d = wa + wb, wa - wb
    pair = hbar / (2 * wa * wb) * ((na + nb + 1) * s / (s**2 - freq_sq)
                                   + (nb - na) * d / (d**2 - freq_sq))
    phi3 = [bond.T @ ((cubic * bond[:, k])[:, None] * bond) for k in picked]
    bubble = np.array([[-0.5 * np.sum(x * y * pair) for y in phi3]
                       for x in phi3])
    return loop, tadpole, bubble


def diagonalize(omega, bond, cubic, quartic, hbar, size):
    """Eigenstates of the full Hamiltonian in a product oscillator basis."""
    modes = len(omega)
    ladder = np.diag(np.sqrt(np.arange(1.0, size)), 1)
    coords, ham = [], 0.0
    for a in range(modes):
        left, right = np.eye(size**a), np.eye(size**(modes - a - 1))
        x = np.sqrt(hbar / (2 * omega[a])) * (ladder + ladder.T)
        level = np.diag(hbar * omega[a] * (np.arange(size) + 0.5))
        coords.append(np.kron(np.kron(left, x), right))
        ham = ham + np.kron(np.kron(left, level), right)
    for i in range(len(cubic)):
        b = sum(bond[i, a] * coords[a] for a in range(modes))
        b2 = b @ b
        ham = ham + cubic[i] / 6 * (b2 @ b) + quartic[i] / 24 * (b2 @ b2)
    energy, states = np.linalg.eigh(ham)
    return energy, states, coords


def exact_pi(omega, bond, cubic, quartic, hbar, kT, nu, size):
    """Inverse thermal response at imaginary frequency nu, minus harmonic."""
    energy, states, coords = diagonalize(omega, bond, cubic, quartic,
                                         hbar, size)
    weight = np.exp(-(energy - energy[0]) / kT)
    weight /= weight.sum()
    gap = (energy[None, :] - energy[:, None]) / hbar
    kernel = weight[:, None] * 2 * gap / (gap**2 + nu**2) / hbar
    q = [states.T @ c @ states for c in coords]
    chi = np.array([[np.sum(kernel * x * y) for y in q] for x in q])
    mean = np.array([weight @ np.diag(x) for x in q])
    return np.linalg.inv(chi) - np.diag(omega**2 + nu**2), mean


def first_order(function, h):
    """Coefficient of the linear term of function(h), extrapolated."""
    return 2 * function(h / 2) / (h / 2) - function(h) / h


def close(a, b, tol, scale=None):
    scale = np.max(np.abs(b)) if scale is None else scale
    return np.max(np.abs(np.asarray(a) - np.asarray(b))) < tol * scale


# ---- generic two-mode model, dimensionless, against exact diagonalization
w2 = np.array([1.0, 1.45])
bond2 = np.array([[1.0, 0.4], [-0.5, 0.9], [0.3, -1.0]])
g2 = np.array([0.8, -0.6, 0.5])
h2 = np.array([1.1, 0.7, 0.9])
zero = np.zeros(3)
NU, HB, KT = 0.7, 0.004, 1 / 1.2     # KT is kT/hbar, kept fixed


def exact_coefficient(cubic, quartic, item):
    return first_order(lambda h: exact_pi(w2, bond2, cubic, quartic, h,
                                          KT * h, NU, 24)[item], HB)


loop2, tad2, bub2 = pi_parts(w2, bond2, g2, h2, 1.0, KT, -NU**2, [0, 1])
only4 = exact_coefficient(zero, h2, 0)
only3 = exact_coefficient(g2, zero, 0)
both = exact_coefficient(g2, h2, 0)
mean_exact = exact_coefficient(g2, h2, 1)
mean_formula = mean_displacement(w2, bond2, g2, 1.0, KT)[0]
assert close(only4, loop2, 2e-3)
assert close(only3, tad2 + bub2, 2e-3)
assert close(both, loop2 + tad2 + bub2, 2e-3, np.max(np.abs(loop2)))
assert close(mean_exact, mean_formula, 2e-3)

print("Two-mode model (dimensionless), coefficients of hbar, mode 1:")
print(f" Pi quartic only: exact {only4[0, 0]:.5f}, loop {loop2[0, 0]:.5f}")
print(f" Pi cubic only: exact {only3[0, 0]:.5f}, "
      f"tadpole {tad2[0, 0]:.5f} + bubble {bub2[0, 0]:.5f}")
print(f" mean Q: exact {mean_exact[0]:.5f}, formula {mean_formula[0]:.5f}")


def transition_shift(h):
    energy, states, _ = diagonalize(w2, bond2, g2, h2, h, 16)
    one_phonon = [np.argmax(np.abs(states[k])) for k in (16, 1)]
    return (energy[one_phonon] - energy[0]) / h - w2


shift_exact = first_order(transition_shift, HB)
for k in (0, 1):
    parts = [p[0, 0] / (2 * w2[k]) for p in
             pi_parts(w2, bond2, g2, h2, 1.0, 0, w2[k]**2, [k])]
    assert close(shift_exact[k], sum(parts), 2e-3, np.sum(np.abs(parts)))
    print(f" T=0 transition shift/hbar, mode {k + 1}: "
          f"exact {shift_exact[k]:.5f}, formula {sum(parts):.5f}")

# ---- chain with alternating Morse bonds
MASS = 20.0                          # atomic mass units
K = np.array([18.0, 4.0])            # eV/angstrom^2
A = np.array([2.0, 1.2])             # 1/angstrom
G, H4 = -3 * A * K, 7 * A**2 * K     # third and fourth bond derivatives
t_unit = np.sqrt(const.atomic_mass * 1e-20 / const.e)
HBAR = const.hbar / const.e / t_unit
KB = const.k / const.e
TO_CM = 1 / (2 * np.pi * const.c * 100 * t_unit)


def ring(cells, k, masses=(MASS, MASS)):
    """Frequencies and bond amplitudes of a ring, translation removed."""
    size = 2 * cells
    stretch = np.roll(np.eye(size), 1, axis=1) - np.eye(size)
    stretch = stretch / np.sqrt(np.tile(masses, cells))
    dyn = stretch.T @ (np.tile(k, cells)[:, None] * stretch)
    squares, vectors = np.linalg.eigh(dyn)
    return np.sqrt(squares[1:]), stretch @ vectors[:, 1:]


# two-cell ring against exact diagonalization at finite temperature
wr, br = ring(2, K)
gr, hr = np.tile(G, 2), np.tile(H4, 2)
ring_exact = first_order(lambda h: exact_pi(wr, br, gr, hr, h, 0.25 * h,
                                            0.7, 10)[0], 0.02 * HBAR)
ring_parts = pi_parts(wr, br, gr, hr, 1.0, 0.25, -0.49, [0, 1, 2])
ring_scale = max(np.max(np.abs(p)) for p in ring_parts)
assert close(ring_exact, sum(ring_parts), 2e-3, ring_scale)
print(f"Two-cell ring, optical Pi/hbar (program units): exact "
      f"{ring_exact[2, 2]:.5f}, formula {sum(ring_parts)[2, 2]:.5f}")

# only the zone-centre optical coordinate acquires a thermal mean
CELLS = 40
w40, b40 = ring(CELLS, K)
g40, h40 = np.tile(G, CELLS), np.tile(H4, CELLS)
q40 = mean_displacement(w40, b40, g40, HBAR, KB * 300)[0]
assert np.max(np.abs(q40[:-1])) < 1e-8 * abs(q40[-1])

# equal bonds, unequal masses: inversion at each atom forbids relaxation
ws, bs = ring(CELLS, np.array([K[0], K[0]]), (MASS, 2 * MASS))
qs = mean_displacement(ws, bs, np.full(2 * CELLS, G[0]), HBAR, KB * 300)[0]
assert np.max(np.abs(qs)) < 1e-8 * abs(q40[-1])

# classical limit: every part independent of hbar and linear in T
hot = 30 * HBAR * w40[-1]


def optical_parts(hbar, kT):
    return np.array([p[0, 0] for p in pi_parts(
        w40, b40, g40, h40, hbar, kT, w40[-1]**2, [len(w40) - 1])])


hot_parts = optical_parts(HBAR, hot)
assert np.allclose(optical_parts(HBAR / 2, hot), hot_parts, rtol=2e-3)
assert np.allclose(optical_parts(HBAR, 2 * hot), 2 * hot_parts, rtol=2e-3)


# ---- thermal relaxation from the free energy with the full Morse potential
def morse_slope(b, i):
    return K[i] / A[i] * (np.exp(-A[i] * b) - np.exp(-2 * A[i] * b))


def morse_curvature(b, i):
    return K[i] * (2 * np.exp(-2 * A[i] * b) - np.exp(-A[i] * b))


def displaced_frequencies(x):
    """Bond 1 longer by x, bond 2 shorter by x, cell length fixed."""
    return ring(CELLS, np.array([morse_curvature(x, 0),
                                 morse_curvature(-x, 1)]))[0]


def vibrational_free_energy(x, hbar, kT):
    w = displaced_frequencies(x)
    return np.sum(hbar * w / 2 + kT * np.log1p(-np.exp(-hbar * w / kT)))


def relaxed(scale, temperature=300.0):
    """Relaxed x and harmonic optical shift; hbar and kT both scaled."""
    hbar, kT, step = scale * HBAR, scale * KB * temperature, 1e-4

    def slope(x):
        vib = (vibrational_free_energy(x + step, hbar, kT)
               - vibrational_free_energy(x - step, hbar, kT)) / (2 * step)
        return morse_slope(x, 0) - morse_slope(-x, 1) + vib / CELLS

    x = brentq(slope, -0.08, 0.08)
    return np.array([x, displaced_frequencies(x)[-1] - w40[-1]])


x_formula = (b40 @ q40)[0]
tad_formula = optical_parts(HBAR, KB * 300)[1] / (2 * w40[-1])
x_limit, tad_limit = first_order(relaxed, 0.02)
assert close(x_limit, x_formula, 1e-3)
assert close(tad_limit, tad_formula, 1e-3)
x_full, shift_full = relaxed(1.0)

# ---- worked example
BIG = 400
wc, bc = ring(BIG, K)
acoustic, optical = wc[:BIG - 1], wc[BIG - 1:]
w_opt = optical[-1]
# equal-q pairs: squares add to the zone-centre optical square
assert np.allclose(acoustic**2 + optical[::-1][1:]**2, w_opt**2)
assert 2 * acoustic[-1] < w_opt < 2 * optical[0]
assert np.isclose(w_opt, np.sqrt(2 * K.sum() / MASS))


def shifts(cells, temperature):
    w, b = (wc, bc) if cells == BIG else ring(cells, K)
    g, h = np.tile(G, cells), np.tile(H4, cells)
    kT = KB * temperature
    parts = pi_parts(w, b, g, h, HBAR, kT, w[-1]**2, [len(w) - 1])
    q_mean, variance = mean_displacement(w, b, g, HBAR, kT)
    values = np.array([p[0, 0] for p in parts]) / (2 * w[-1]) * TO_CM
    return values, (b @ q_mean)[0], variance[:2]


print(f"Chain: mass {MASS:.0f} u, {BIG} cells")
for i in (0, 1):
    print(f" bond {i + 1}: k {K[i]:.1f} eV/A^2, a {A[i]:.1f} 1/A, "
          f"third {G[i]:.1f} eV/A^3, fourth {H4[i]:.2f} eV/A^4")
print(f" zone-centre optical frequency: {w_opt * TO_CM:.2f} cm^-1")
print(f" twice the highest acoustic: {2 * acoustic[-1] * TO_CM:.2f} cm^-1")
print(f" twice the lowest optical: {2 * optical[0] * TO_CM:.2f} cm^-1")
for temperature in (0, 150, 300, 600):
    (loop, tadpole, bubble), x, variance = shifts(BIG, temperature)
    print(f"T = {temperature} K: bond variances {variance[0]:.6f}, "
          f"{variance[1]:.6f} A^2; bond 1 relaxation {x:.6f} A")
    print(f"  loop {loop:.3f}, tadpole {tadpole:.3f}, bubble {bubble:.3f}, "
          f"total {loop + tadpole + bubble:.3f} cm^-1")
half = shifts(BIG // 2, 300)[0]
full = shifts(BIG, 300)[0]
assert np.allclose(half, full, rtol=0.02)
print("Change from 200 to 400 cells at 300 K (loop, tadpole, bubble): "
      + ", ".join(f"{v:.3f}" for v in full - half) + " cm^-1")
print(f"Free-energy test at 300 K, {CELLS} cells:")
print(f" relaxation: formula {x_formula:.6f} A, "
      f"small-hbar limit {x_limit:.6f} A, full minimum {x_full:.6f} A")
print(f" shift: tadpole {tad_formula * TO_CM:.3f} cm^-1, small-hbar limit "
      f"{tad_limit * TO_CM:.3f} cm^-1, full {shift_full * TO_CM:.3f} cm^-1")
print(f"Classical limit, kT = 30 hbar omega, Pi/kT (1/(u A^2)): "
      f"loop {hot_parts[0] / hot:.4f}, tadpole {hot_parts[1] / hot:.4f}, "
      f"bubble {hot_parts[2] / hot:.4f}")
print("every check passed")
```

Printed output:

```
Two-mode model (dimensionless), coefficients of hbar, mode 1:
 Pi quartic only: exact 0.63383, loop 0.63384
 Pi cubic only: exact -0.65493, tadpole -0.47111 + bubble -0.18384
 mean Q: exact -0.54168, formula -0.54168
 T=0 transition shift/hbar, mode 1: exact -0.03016, formula -0.03017
 T=0 transition shift/hbar, mode 2: exact 0.00684, formula 0.00684
Two-cell ring, optical Pi/hbar (program units): exact -0.08992, formula -0.08992
Chain: mass 20 u, 400 cells
 bond 1: k 18.0 eV/A^2, a 2.0 1/A, third -108.0 eV/A^3, fourth 504.00 eV/A^4
 bond 2: k 4.0 eV/A^2, a 1.2 1/A, third -14.4 eV/A^3, fourth 40.32 eV/A^4
 zone-centre optical frequency: 773.47 cm^-1
 twice the highest acoustic: 659.61 cm^-1
 twice the lowest optical: 1399.25 cm^-1
T = 0 K: bond variances 0.002322, 0.004138 A^2; bond 1 relaxation 0.004346 A
  loop 11.754, tadpole -7.151, bubble -10.348, total -5.745 cm^-1
T = 150 K: bond variances 0.002365, 0.005197 A^2; bond 1 relaxation 0.004104 A
  loop 12.318, tadpole -6.753, bubble -10.752, total -5.187 cm^-1
T = 300 K: bond variances 0.002566, 0.007654 A^2; bond 1 relaxation 0.003794 A
  loop 14.081, tadpole -6.243, bubble -11.852, total -4.014 cm^-1
T = 600 K: bond variances 0.003512, 0.013552 A^2; bond 1 relaxation 0.004186 A
  loop 20.361, tadpole -6.887, bubble -16.423, total -2.948 cm^-1
Change from 200 to 400 cells at 300 K (loop, tadpole, bubble): 0.008, 0.004, -0.023 cm^-1
Free-energy test at 300 K, 40 cells:
 relaxation: formula 0.003819 A, small-hbar limit 0.003819 A, full minimum 0.003827 A
 shift: tadpole -6.283 cm^-1, small-hbar limit -6.283 cm^-1, full -6.253 cm^-1
Classical limit, kT = 30 hbar omega, Pi/kT (1/(u A^2)): loop 1.8874, tadpole -0.5205, bubble -1.4582
every check passed
```
